# Making the kinetic-energy density of a meta-GGA gauge invariant: test program

```python
"""Result under test: tau_c = tau - |j|^2/(2 n) is gauge invariant.
For the orbitals phi of one spin (atomic units, electron charge -1):
  n = sum |phi|^2, tau = 1/2 sum |grad phi|^2, j = Im sum phi* grad phi,
  gauge change: phi -> exp(-i chi) phi, A -> A + grad chi.
tau_W = |grad n|^2/(8 n) is the one-orbital (von Weizsaecker) value.
Also tested: the exchange-hole meaning of tau_c, the bound tau_c >= tau_W,
the Kohn-Sham operator and continuity, and the size of the error for a
silicon atom when the current term is left out of a meta-GGA."""
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, dft, ao2mo, lib

lib.num_threads(1)
HARTREE_MEV = 1000 * const.physical_constants['Hartree energy in eV'][0]
BOHR = const.physical_constants['Bohr radius'][0]
FIELD_UNIT = const.hbar / (const.e * BOHR**2)   # tesla per atomic unit

# ---------- pointwise identities, derivatives by finite differences ----------


def model_orbitals(r):
    x, y, z = r
    r2 = r @ r
    return np.array([(1 + 0.3j * x) * np.exp(-0.5 * r2),
                     (x + 1j * y) * np.exp(-0.4 * r2),
                     (z + 0.5j * x * y) * np.exp(-0.3 * r2)])


def chi(r):
    return 0.7 * r[0] - 0.4 * r[1] * r[2] + 0.3 * np.sin(r[1])


def grad_chi(r):
    return np.array([0.7, -0.4 * r[2] + 0.3 * np.cos(r[1]), -0.4 * r[1]])


def changed_orbitals(r):
    return np.exp(-1j * chi(r)) * model_orbitals(r)


def gradient(orbitals, r, h=0.004):
    rows = []
    for e in h * np.eye(3):
        near = orbitals(r + e) - orbitals(r - e)
        far = orbitals(r + 2 * e) - orbitals(r - 2 * e)
        rows.append((8 * near - far) / (12 * h))
    return np.array(rows)


def ingredients(orbitals, r):
    phi, g = orbitals(r), gradient(orbitals, r)
    overlap = g @ phi.conj()
    n = np.sum(abs(phi)**2)
    tau_w = np.sum((2 * overlap.real)**2) / (8 * n)
    return n, 0.5 * np.sum(abs(g)**2), overlap.imag, tau_w


def corrected_tau(n, tau, j):
    return tau - j @ j / (2 * n)


def hole_coefficient(orbitals, r, s):
    """Average of [n(r+s)-|gamma|^2/n(r)]/s^2 over six directions."""
    phi = orbitals(r)
    n = np.sum(abs(phi)**2)
    total = 0.0
    for e in np.vstack([np.eye(3), -np.eye(3)]):
        other = orbitals(r + s * e)
        gamma = np.vdot(phi, other)
        total += np.sum(abs(other)**2) - abs(gamma)**2 / n
    return total / (6 * s**2)


rng = np.random.default_rng(4)
sample = np.array([0.5, -0.3, 0.4])
worst_gauge = worst_hole = 0.0
for r in [sample] + list(rng.uniform(-1, 1, (20, 3))):
    n, tau, j, tau_w = ingredients(model_orbitals, r)
    n2, tau2, j2, tau_w2 = ingredients(changed_orbitals, r)
    t, t2 = corrected_tau(n, tau, j), corrected_tau(n2, tau2, j2)
    worst_gauge = max(worst_gauge, abs(t2 - t))
    q = grad_chi(r)
    assert np.allclose(j2, j - n * q, atol=1e-7)
    assert abs(tau2 - (tau - j @ q + n * q @ q / 2)) < 1e-7
    assert t >= tau_w - 1e-9
    vector_pot = 0.5 * np.cross([0, 0, 0.5], r)
    for orbs, a in ((model_orbitals, vector_pot),
                    (changed_orbitals, vector_pot + q)):
        direct = gradient(orbs, r) + 1j * np.outer(a, orbs(r))
        physical = 0.5 * np.sum(abs(direct)**2)
        drift = j + n * vector_pot
        assert abs(physical - t - drift @ drift / (2 * n)) < 1e-7
    c1 = hole_coefficient(changed_orbitals, r, 0.02)
    c2 = hole_coefficient(changed_orbitals, r, 0.01)
    hole = (4 * c2 - c1) / 3
    worst_hole = max(worst_hole, abs(hole - 2 * (t - tau_w) / 3))
assert worst_gauge < 1e-7
assert worst_hole < 1e-5

n, tau, j, tau_w = ingredients(model_orbitals, sample)
n2, tau2, j2, _ = ingredients(changed_orbitals, sample)
print("Model orbitals at (0.5,-0.3,0.4) bohr, atomic units")
print(f"density n = {n:.6f}, tau_W = {tau_w:.6f}")
print(f"tau before, after gauge change = {tau:.6f}, {tau2:.6f}")
print(f"|j| before, after = {np.linalg.norm(j):.6f}, "
      f"{np.linalg.norm(j2):.6f}")
print(f"tau_c before, after = {corrected_tau(n, tau, j):.6f}, "
      f"{corrected_tau(n2, tau2, j2):.6f}")
print(f"largest tau_c change, 21 points = {worst_gauge:.1e} a.u.")
print(f"largest hole-coefficient error = {worst_hole:.1e} a.u.")


def hydrogen_2p_plus(r):
    amplitude = np.exp(-np.linalg.norm(r) / 2) / (8 * np.sqrt(np.pi))
    return np.array([(r[0] + 1j * r[1]) * amplitude])


n, tau, j, tau_w = ingredients(hydrogen_2p_plus, np.array([2.0, 0, 0]))
tau_unif = 0.3 * (6 * np.pi**2)**(2 / 3) * n**(5 / 3)
alpha_plain = (tau - tau_w) / tau_unif
alpha_fixed = (corrected_tau(n, tau, j) - tau_w) / tau_unif
assert abs(alpha_fixed) < 1e-6
assert abs(alpha_plain - n / (2 * 2.0**2) / tau_unif) < 1e-6
print("Hydrogen 2p(+1), 2 bohr from the axis, z = 0")
print(f"n = {n:.6e}, tau = {tau:.6e} a.u.")
print(f"tau_W = {tau_w:.6e}, tau_unif = {tau_unif:.6e} a.u.")
print(f"alpha without, with current term = {alpha_plain:.4f}, "
      f"{abs(alpha_fixed):.4f}")

# ---------- Kohn-Sham operator and continuity on a ring ----------
points = 256
x = 2 * np.pi * np.arange(points) / points
modes = np.fft.fftfreq(points, 1 / points)
dx = 2 * np.pi / points


def ddx(f):
    return np.fft.ifft(1j * modes * np.fft.fft(f, axis=-1), axis=-1)


def ring_fields(phi, corrected):
    d = ddx(phi)
    n = np.sum(abs(phi)**2, 0)
    j = np.sum(phi.conj() * d, 0).imag
    t = 0.5 * np.sum(abs(d)**2, 0)
    return n, j, t - j**2 / (2 * n) if corrected else t


def ring_energy(phi, corrected):
    n, _, t = ring_fields(phi, corrected)
    return -np.sum(n**2 / (n + t)) * dx


def ring_operator(phi, corrected):
    n, j, t = ring_fields(phi, corrected)
    u = j / n if corrected else 0 * n
    v_tau = n**2 / (n + t)**2
    v_n = -(n**2 + 2 * n * t) / (n + t)**2
    inner = v_tau * (-1j * ddx(phi) - u * phi)
    return v_n * phi + 0.5 * (-1j * ddx(inner) - u * inner), v_tau * j


ring = np.array([np.exp(1j * x) * (1 + 0.3 * np.cos(x)),
                 0.6 * np.exp(-2j * x) + 0.4 * np.sin(x)])
change = np.array([np.cos(x) + 0.5j * np.sin(2 * x),
                   0.3j + np.exp(1j * x) * 0.7])
source = {}
for corrected in (False, True):
    step = 1e-4
    slope = (ring_energy(ring + step * change, corrected)
             - ring_energy(ring - step * change, corrected)) / (2 * step)
    h_phi, extra_current = ring_operator(ring, corrected)
    formula = 2 * np.sum(change.conj() * h_phi).real * dx
    assert abs(slope - formula) < 1e-5
    rate = 2 * np.sum(ring.conj() * h_phi, 0).imag
    source[corrected] = np.max(abs(rate))
    if not corrected:
        assert np.max(abs(rate + ddx(extra_current).real)) < 1e-7
assert source[True] < 1e-7 and source[False] > 1e-2
print("Ring: largest false density rate from the tau operator")
print(f"without, with current term = {source[False]:.4f}, "
      f"{source[True]:.1e} a.u.")

# ---------- silicon atom, triplet ----------
PBE = 'PBE,PBE'
TPSS = 'MGGA_X_TPSS,MGGA_C_TPSS'
R2SCAN = 'MGGA_X_R2SCAN,MGGA_C_R2SCAN'


def run_atom(basis, xc, filling=None, reference=None, dm0=None):
    """Fixed fractional filling of 3p; 2/3 each if filling is None."""
    mol = gto.M(atom='Si 0 0 0', basis=basis, spin=2, verbose=0)
    if xc is None:
        mf = scf.UHF(mol)
    else:
        mf = dft.UKS(mol)
        mf.xc = xc
    overlap = mol.intor('int1e_ovlp')

    def occupations(mo_energy=None, mo_coeff=None):
        occ = np.zeros((2, len(mo_energy[0])))
        occ[:, :6] = 1
        if filling is None:
            occ[0, 6:9] = 2 / 3
        else:
            w = (reference.T @ overlap @ mo_coeff[0][:, 6:9])**2
            occ[0, 6:9] = np.array(filling) @ (w / w.sum(0))
        return occ

    mf.get_occ = occupations
    mf.conv_tol = 1e-9
    mf.max_cycle = 80
    mf.kernel(dm0)
    assert mf.converged
    return mf


def p_orbitals(mf):
    """Rotate the degenerate 3p set to x, y, z with the 3s-3p dipole."""
    c = mf.mo_coeff[0]
    dip = np.einsum('p,apq,qm->am', c[:, 5],
                    mf.mol.intor('int1e_r'), c[:, 6:9])
    left, size, right = np.linalg.svd(dip)
    assert size.min() > 0.1 and np.ptp(size) < 1e-3
    return c[:, 6:9] @ (left @ right).T


def determinants(mf):
    px, py, pz = p_orbitals(mf).T
    inner = mf.mo_coeff[0][:, :6]
    down = mf.mo_coeff[1][:, :6]
    plus = (px + 1j * py) / np.sqrt(2)
    return {'current': (np.column_stack([inner, pz, plus]), down),
            'real': (np.column_stack([inner, px, pz]), down)}


def full_integrals(mol):
    return ao2mo.restore(1, mol.intor('int2e', aosym='s8'), mol.nao)


def hartree(eri, up, down):
    d = (up @ up.conj().T).real + down @ down.T
    size = d.size
    return 0.5 * d.ravel() @ (eri.reshape(size, size) @ d.ravel())


def exact_exchange(eri, up, down):
    total = 0.0
    for c in (up, down):
        d = c @ c.conj().T
        v = np.tensordot(eri, d, axes=([1, 2], [0, 1]))
        total -= 0.5 * np.trace(v @ d).real
    return total


def make_grid(mol, radial, angular):
    g = dft.gen_grid.Grids(mol)
    g.atom_grid = {'Si': (radial, angular)}
    g.prune = None
    g.build()
    keep = np.linalg.norm(g.coords, axis=1) < 20
    r = np.ascontiguousarray(g.coords[keep])
    return r, g.weights[keep], dft.numint.eval_ao(mol, r, deriv=1)


def spin_fields(grid, coeff, q=None):
    r, _, ao = grid
    f = [a @ coeff.real + 1j * (a @ coeff.imag) for a in ao]
    if q is not None:
        phase = np.exp(-1j * (r @ q))[:, None]
        f = [phase * f[0]] + [phase * (f[k + 1] - 1j * q[k] * f[0])
                              for k in range(3)]
    n = np.sum(abs(f[0])**2, 1)
    over = np.array([np.sum(f[0].conj() * g, 1) for g in f[1:]])
    tau = 0.5 * sum(np.sum(abs(g)**2, 1) for g in f[1:])
    return n, 2 * over.real, tau, over.imag


def current_term(fields):
    n, _, _, j = fields
    return np.sum(j**2, 0) / (2 * np.maximum(n, 1e-200))


def xc_energy(xc, grid, up, down, corrected):
    rho = []
    for fields in (up, down):
        n, dn, tau, _ = fields
        t = tau - current_term(fields) if corrected else tau
        rho.append(np.vstack([n[None], dn, 0 * n[None], t[None]]))
    rho = np.array(rho)
    if xc == PBE:
        rho = np.ascontiguousarray(rho[:, :4])
    exc, vxc = dft.libxc.eval_xc(xc, rho, spin=1, deriv=1)[:2]
    return np.sum(grid[1] * (up[0] + down[0]) * exc), vxc


def splittings(mf, eri, grid):
    """Energy of the current-carrying minus the real state, in meV."""
    states = determinants(mf)
    fields = {k: [spin_fields(grid, c) for c in v]
              for k, v in states.items()}
    d_hartree = (hartree(eri, *states['current'])
                 - hartree(eri, *states['real']))
    out = {}
    for xc in (PBE, TPSS, R2SCAN):
        for corrected in (False, True):
            e = {k: xc_energy(xc, grid, *v, corrected)[0]
                 for k, v in fields.items()}
            out[xc, corrected] = HARTREE_MEV * (
                d_hartree + e['current'] - e['real'])
    return out, states, fields


atom = run_atom('cc-pvqz', PBE)
eri = full_integrals(atom.mol)
fine = make_grid(atom.mol, 100, 590)
main, states, fields = splittings(atom, eri, fine)
coarse = splittings(atom, eri, make_grid(atom.mol, 75, 302))[0]
del eri

small = run_atom('cc-pvtz', PBE)
eri = full_integrals(small.mol)
small_grid = make_grid(small.mol, 100, 590)
tz, tz_states, _ = splittings(small, eri, small_grid)
exact = {k: hartree(eri, *v) + exact_exchange(eri, *v)
         for k, v in tz_states.items()}
exact_split = HARTREE_MEV * (exact['current'] - exact['real'])
assert abs(exact_split) < 0.03
hf = splittings(run_atom('cc-pvtz', None), eri, small_grid)[0]

# Relaxation in PBE, which sees only the density of each state.
frozen, relaxed = {}, {}
for name, filling in (('current', (0.5, 0.5, 1)), ('real', (1, 0, 1))):
    up, down = tz_states[name]
    dm = np.array([(up @ up.conj().T).real, down @ down.T])
    frozen[name] = small.energy_tot(dm)
    relaxed[name] = run_atom('cc-pvtz', PBE, filling,
                             p_orbitals(small), dm).e_tot
    assert frozen[name] > relaxed[name] - 1e-6
pbe_frozen = HARTREE_MEV * (frozen['current'] - frozen['real'])
pbe_relaxed = HARTREE_MEV * (relaxed['current'] - relaxed['real'])
assert abs(pbe_frozen - tz[PBE, False]) < 0.5

r, w, ao = fine
up, down = fields['current']
electrons = np.sum(w * (up[0] + down[0]))
ang_mom = np.sum(w * (r[:, 0] * up[3][1] - r[:, 1] * up[3][0]))
assert abs(electrons - 14) < 1e-3 and abs(ang_mom - 1) < 1e-3
removed = HARTREE_MEV / 1000 * np.sum(w * current_term(up))
# Spin-wise subtraction is never smaller than the total one.
total_term = (np.sum((up[3] + down[3])**2, 0)
              / (2 * np.maximum(up[0] + down[0], 1e-200)))
assert np.min(current_term(up) + current_term(down) - total_term) > -1e-10

print("Silicon atom, 3P term, frozen PBE orbitals, cc-pVQZ")
print(f"electrons = {electrons:.5f}, L_z = {ang_mom:.5f} hbar")
print(f"integral of j^2/(2n) = {removed:.4f} eV")
print("Splitting E(current) - E(real); exact value is zero")
print(f"exact exchange (cc-pVTZ) = {exact_split:.4f} meV")
print(f"PBE = {main[PBE, False]:.2f} meV")
for label, xc in (('TPSS', TPSS), ('r2SCAN', R2SCAN)):
    print(f"{label} without current term = {main[xc, False]:.2f} meV")
    print(f"{label} with current term = {main[xc, True]:.2f} meV")
print("Shifts of r2SCAN splitting (without, with current term)")
for label, a, b in (('grid 75x302 to 100x590', coarse, main),
                    ('basis cc-pVTZ to cc-pVQZ', tz, main),
                    ('PBE to HF orbitals, cc-pVTZ', tz, hf)):
    shift = [b[R2SCAN, c] - a[R2SCAN, c] for c in (False, True)]
    print(f"{label}: {shift[0]:.3f}, {shift[1]:.3f} meV")
    if label.startswith('grid'):
        assert max(map(abs, shift)) < 2
    if label.startswith('basis'):
        assert max(map(abs, shift)) < 10
print(f"PBE splitting frozen, relaxed (cc-pVTZ) = {pbe_frozen:.2f}, "
      f"{pbe_relaxed:.2f} meV")

# ---------- displaced gauge origin in a laboratory field ----------
tesla = 10.0
field = tesla / FIELD_UNIT
base = {c: xc_energy(R2SCAN, fine, *fields['real'], c)
        for c in (False, True)}
assert abs(base[False][0] - base[True][0]) < 1e-8
v_tau = np.asarray(base[False][1][3])
if v_tau.shape[0] != 2:
    v_tau = v_tau.T
weight = sum(np.sum(w * v_tau[k] * fields['real'][k][0]) for k in (0, 1))
print(f"Gauge origin moved, B = {tesla:.0f} T, r2SCAN, real state")
print(f"sum of integrals of v_tau n = {weight:.5f}")
for nanometres in (10, 100, 1000):
    q = np.array([0, -0.5 * field * nanometres * 1e-9 / BOHR, 0])
    moved = [spin_fields(fine, c, q) for c in states['real']]
    shift = {c: HARTREE_MEV * (xc_energy(R2SCAN, fine, *moved, c)[0]
                               - base[c][0]) for c in (False, True)}
    estimate = HARTREE_MEV * 0.5 * q @ q * weight
    if nanometres == 10:
        assert abs(shift[False] - estimate) < 0.03 * abs(estimate)
    assert abs(shift[True]) < 0.01
    print(f"{nanometres} nm: g = {abs(q[1]):.5f} a.u., "
          f"quadratic = {estimate:.4f} meV")
    print(f"  without = {shift[False]:.4f}, "
          f"with current term = {abs(shift[True]):.4f} meV")
moved = [spin_fields(fine, c, q) for c in states['current']]
e_moved = xc_energy(R2SCAN, fine, *moved, True)[0]
e_start = xc_energy(R2SCAN, fine, *fields['current'], True)[0]
assert abs(e_moved - e_start) * HARTREE_MEV < 0.01

# ---------- effects left out of the example ----------
radius = np.linalg.norm(r, axis=1)
p_density = (ao[0] @ p_orbitals(atom)[:, 2])**2
inverse_cube = np.sum(w * p_density / radius**3)
spin_orbit = HARTREE_MEV * const.alpha**2 / 2 * 14 * inverse_cube
perp = np.sum(w * (up[0] + down[0]) * (r[:, 0]**2 + r[:, 1]**2))
print("Left out of the example")
print(f"3p spin-orbit constant, bare nucleus = {spin_orbit:.2f} meV")
print(f"orbital Zeeman energy = {HARTREE_MEV*field*ang_mom/2:.4f} meV")
print(f"spin Zeeman energy, S_z = 1, g = 2: {HARTREE_MEV*field:.4f} meV")
print(f"diamagnetic energy = {HARTREE_MEV*field**2*perp/8:.2e} meV")
print("finished without a failed check")
```

Running it gives:

```
Model orbitals at (0.5,-0.3,0.4) bohr, atomic units
density n = 0.970784, tau_W = 0.005019
tau before, after gauge change = 1.029967, 0.987077
|j| before, after = 0.534060, 0.449383
tau_c before, after = 0.883066, 0.883066
largest tau_c change, 21 points = 1.4e-10 a.u.
largest hole-coefficient error = 1.1e-08 a.u.
Hydrogen 2p(+1), 2 bohr from the axis, z = 0
n = 2.692410e-03, tau = 3.365512e-04 a.u.
tau_W = 1.445952e-27, tau_unif = 2.374965e-04 a.u.
alpha without, with current term = 1.4171, 0.0000
Ring: largest false density rate from the tau operator
without, with current term = 0.3438, 1.2e-13 a.u.
Silicon atom, 3P term, frozen PBE orbitals, cc-pVQZ
electrons = 14.00000, L_z = 1.00000 hbar
integral of j^2/(2n) = 1.2372 eV
Splitting E(current) - E(real); exact value is zero
exact exchange (cc-pVTZ) = -0.0000 meV
PBE = 22.36 meV
TPSS without current term = 89.77 meV
TPSS with current term = 55.13 meV
r2SCAN without current term = 143.92 meV
r2SCAN with current term = 53.27 meV
Shifts of r2SCAN splitting (without, with current term)
grid 75x302 to 100x590: -0.099, -0.137 meV
basis cc-pVTZ to cc-pVQZ: 0.910, 1.283 meV
PBE to HF orbitals, cc-pVTZ: -2.329, -0.225 meV
PBE splitting frozen, relaxed (cc-pVTZ) = 22.09, 52.70 meV
Gauge origin moved, B = 10 T, r2SCAN, real state
sum of integrals of v_tau n = 0.47674
10 nm: g = 0.00402 a.u., quadratic = 0.1048 meV
  without = 0.1048, with current term = 0.0000 meV
100 nm: g = 0.04020 a.u., quadratic = 10.4811 meV
  without = 10.5123, with current term = 0.0000 meV
1000 nm: g = 0.40198 a.u., quadratic = 1048.1147 meV
  without = 1039.8660, with current term = 0.0000 meV
Left out of the example
3p spin-orbit constant, bare nucleus = 22.71 meV
orbital Zeeman energy = 0.5788 meV
spin Zeeman energy, S_z = 1, g = 2: 1.1577 meV
diamagnetic energy = 1.23e-04 meV
finished without a failed check
```
